\section*{Nitrogen pressure, caps and the stability boundary of implanted gallium nitride}

\section{The boundary and its size}

At the temperatures used to activate implanted dopants, GaN can lower its free energy by decomposing,
\begin{equation}
\mathrm{GaN(s)}\longrightarrow \mathrm{Ga(l)}+\tfrac12\,\mathrm{N_2(g)} .
\label{reaction}
\end{equation}
In pure nitrogen this is blocked when the pressure exceeds
\begin{equation}
p_{\rm eq}(T)=\frac{RT}{B}\,
W\!\left[\frac{Bp_0}{RT}\exp\!\left(\frac{-2\Delta G^\circ+2p_0\Delta v}{RT}\right)\right].
\label{boundary}
\end{equation}
Here $\Delta G^\circ(T)$ is the standard free energy of reaction \eqref{reaction} per mole of GaN, $p_0=1$ bar, and $W$ is the Lambert function, defined by $We^{W}=x$. The volumes are $\Delta v=v_{\rm Ga}-v_{\rm GaN}$ and $B=b+2\Delta v$, where $b$ is the covolume of nitrogen. When $Bp_{\rm eq}\ll RT$, the boundary is $p_{\rm eq}\simeq p_0e^{-2\Delta G^\circ/RT}$.

For the model parameters given below, $p_{\rm eq}$ reaches 1 bar near 1109 K (836 $^\circ$C) and about 3100 bar (310 MPa) at 1600 K. An anneal at 1600 K under 1 bar of nitrogen is therefore far outside the stable region.

The boundary gives the direction of the reaction, not its speed. A short anneal can succeed outside it if little material decomposes in the available time. Nor does a cap move the boundary, as long as the solid and the nitrogen beneath it are at the same pressure: it confines the nitrogen, so that the pressure at the GaN surface can reach $p_{\rm eq}$.

\section{Derivation of the boundary}

\subsection{Chemical potentials under pressure}

The condensed phases are taken as pure and incompressible; surface energies and nitrogen dissolved in liquid Ga are neglected. Since $(\partial g/\partial p)_T=v$, each condensed phase has
\begin{equation}
g(T,p)=g^\circ(T)+v(p-p_0).
\end{equation}
At kilobar pressures the gas cannot be treated as ideal. The simplest correction is $p(V-nb)=nRT$, which gives the molar volume $V_{\rm m}=RT/p+b$. Integrating $d\mu=V_{\rm m}\,dp$ at fixed $T$, with the ideal gas at $p_0$ as standard state, gives
\begin{equation}
\mu_{\rm N_2}=\mu^\circ+RT\ln\frac{p}{p_0}+bp .
\label{gas}
\end{equation}
The integration constant is fixed by requiring ideal behaviour as $p\to0$. The free energy of reaction, products minus reactant, is
\begin{align}
\Delta G(T,p)&=g_{\rm Ga}+\tfrac12\mu_{\rm N_2}-g_{\rm GaN}\nonumber\\
&=\Delta G^\circ+\Delta v(p-p_0)+\tfrac12\left(RT\ln\frac p{p_0}+bp\right).
\label{affinity}
\end{align}
Its pressure derivative is the reaction volume,
\begin{equation}
\Delta V=\Delta v+\frac12\left(\frac{RT}{p}+b\right)
=\frac12\left(\frac{RT}{p}+B\right).
\label{volume}
\end{equation}
This is positive for $B>0$. Hence $\Delta G$ rises steadily with pressure and crosses zero once. Below the crossing $\Delta G<0$ and GaN decomposes; above it, liquid Ga and nitrogen tend to form GaN.

Setting \eqref{affinity} to zero, multiplying by $2/RT$ and collecting the terms linear in $p$ gives
\begin{equation}
\ln\frac{p}{p_0}+\frac{Bp}{RT}
=\frac{-2\Delta G^\circ+2p_0\Delta v}{RT}\equiv L .
\label{log}
\end{equation}
With $y=Bp/RT$, one has $\ln(p/p_0)=\ln y-\ln(Bp_0/RT)$. Therefore
\begin{equation}
\ln y+y=L+\ln\frac{Bp_0}{RT},\qquad
ye^y=\frac{Bp_0}{RT}e^L .
\end{equation}
The solution $y=W$ is Eq.~\eqref{boundary}. As a test, the Helmholtz energy of a sealed rigid vessel was minimized numerically at four temperatures from 1000 to 1800 K. The resulting pressure agreed with \eqref{boundary} to a relative tolerance of $10^{-5}$.

\subsection{Why heating releases nitrogen}

The standard free energy is $\Delta G^\circ=\Delta H^\circ-T\Delta S^\circ$. Breaking up the solid costs enthalpy, while releasing a gas gains entropy. For the gas, the rigid-rotor and harmonic-oscillator partition functions give
\begin{align}
\mu^\circ&=-RT\ln Q,\\
Q&=\left(\frac{2\pi mkT}{h^2}\right)^{3/2}\frac{kT}{p_0}\,
\frac{T}{2\theta_r}\,\frac1{1-e^{-\theta_v/T}} .
\end{align}
Here $m$ is the molecular mass, and $\theta_r$ and $\theta_v$ are the rotational and vibrational temperatures. The factor 2 is the symmetry number. Energy is measured from the molecular ground state, and nuclear-spin entropy is omitted in all phases. From $S=-d\mu^\circ/dT$ and $H=\mu^\circ+TS$,
\begin{equation}
H_{\rm N_2}=\frac72RT+\frac{R\theta_v}{e^{\theta_v/T}-1},\qquad
S_{\rm N_2}=R\ln Q+\frac{H_{\rm N_2}}T .
\end{equation}
The term $7/2$ collects $3/2+1$ from the powers of $T$ in the translational factor and 1 from rotation.

The condensed phases are given a heat capacity of $3R$ per mole of atoms. GaN has two atoms per formula unit and liquid Ga one, so their heat-capacity difference is $3R-6R=-3R$. Their entropy difference is assumed to vanish at $T_r=1200$ K. Integrating the heat capacities from $T_r$ gives
\begin{align}
\Delta H^\circ&=\Delta H_r+\tfrac12[H_{\rm N_2}(T)-H_{\rm N_2}(T_r)]-3R(T-T_r),\\
\Delta S^\circ&=\tfrac12S_{\rm N_2}(T)-3R\ln(T/T_r).
\end{align}

Frozen-core CCSD(T)/cc-pVDZ gives an N$_2$ bond length of 1.119 \AA{} and a harmonic wavenumber of 2339 cm$^{-1}$, hence $\theta_r=2.77$ K and $\theta_v=3365$ K. This level omits core correlation and higher excitations and uses a small basis; the partition function also omits anharmonicity. The entropy is insensitive to the bond length: $Q\propto r^2$, so a 1\% error in $r$ changes $\tfrac12S_{\rm N_2}$ by about $0.01R$. The computed bond is about 2\% longer than the measured 1.098 \AA. Using measured spectroscopic constants instead lowers the 1600 K boundary found below by 2--3\% (to about 3020--3050 bar) and raises the 1 bar limit by 1--2 K, so four-digit pressures below describe the model only.

The remaining inputs are round values of the rough size appropriate to GaN, liquid Ga and compressed nitrogen, not precise measurements: $\Delta H_r=130$ kJ/mol, $v_{\rm GaN}=14$, $v_{\rm Ga}=13$ and $b=25$ cm$^3$/mol. Thus $\Delta v=-1$ and $B=23$ cm$^3$/mol.

At 1600 K, half a mole of N$_2$ contributes 122.2 J/(mol K), and the condensed phases contribute $-3R\ln(1600/1200)=-7.2$ J/(mol K). Their sum is 115.0 J/(mol K), so
\begin{equation}
\Delta G^\circ=126.9-184.0=-57.1\ \text{kJ/mol}.
\end{equation}
In this model the entropy of the released gas overcomes the enthalpy cost.

\section{How much pressure is needed}

At 1600 K, $RT=13.30$ kJ/mol. The ideal-gas estimate is
\begin{equation}
p_{\rm ideal}=p_0\exp\left(\frac{2\times57.07}{13.30}\right)
\approx5300\ \text{bar}.
\end{equation}
The full boundary is 3109 bar. Equation \eqref{log} shows the difference: $\ln3109=8.04$ and $Bp/RT=0.54$ add up to the required $L=8.58$. Finite molecular volume raises the chemical potential of compressed nitrogen, so less pressure is needed.

\begin{center}
\begin{tabular}{rrrr}
$T$ (K) & $\Delta G^\circ$ (kJ/mol) & $p_{\rm ideal}$ (bar) & $p_{\rm eq}$ (bar)\\
1000 & 12.9 & 0.045 & 0.045\\
1200 & $-10.7$ & 8.5 & 8.5\\
1400 & $-34.0$ & 343 & 322\\
1600 & $-57.1$ & 5300 & 3100\\
1800 & $-80.0$ & 44000 & 9800
\end{tabular}
\end{center}

The correction is negligible at 1200 K but exceeds a factor of four at 1800 K. There the result depends strongly on the constant-covolume gas law. The dependence already matters at 1600 K: Lennard-Jones models of N$_2$ give an effective covolume of 31--33 cm$^3$/mol at the boundary, and $b=30$ or 33 cm$^3$/mol lowers $p_{\rm eq}$ from 3100 to about 2900 or 2800 bar. A measured equation of state for nitrogen should replace this gas law in process design.

The slope shows how closely temperature must be controlled. Along the boundary $\Delta G$ stays zero, so $-\Delta S\,dT+\Delta V\,dp=0$. Since $\Delta G=0$ also implies $\Delta S=\Delta H/T$,
\begin{equation}
\frac{dp_{\rm eq}}{dT}=\frac{\Delta H}{T\Delta V},\qquad
\Delta H=\Delta H^\circ+\Delta v(p-p_0)+\tfrac12bp .
\end{equation}
The last expression follows from $\Delta H=\Delta G-T(\partial\Delta G/\partial T)_p$: the logarithmic gas term, being proportional to $T$, cancels. At low pressure $\Delta V\simeq RT/2p$, and the slope becomes $d\ln p_{\rm eq}/dT=2\Delta H^\circ/RT^2$. At 1600 K the full slope is 25 bar/K, so in this model a local overshoot of 10 K raises the requirement by about 250 bar. The slope scales with the reaction enthalpy: constant values $\Delta H^\circ=157.7$ kJ/mol and $\Delta S^\circ=135.7$ J/(mol K), of the size reported in some fits to the measured stability curve, give about 3900 bar and 35 bar/K at 1600 K with the same gas law.

The boundary is also sensitive to the reaction enthalpy. Changing $\Delta H_r$ by $-10$ or $+10$ kJ/mol moves the 1600 K boundary to 7060 or 996 bar, and the 1 bar limit to 1025 or 1194 K. These are sensitivity cases, not error bounds. The assumed condensed-phase entropy has a similar effect: an error of 5 J/(mol K) changes $\Delta G^\circ$ by 8 kJ/mol at 1600 K.

\section{What implantation changes}

Suppose that the damaged crystal stores an energy $w$ per mole of GaN, treated as a free-energy increase. The reactant lies higher by $w$, so $\Delta G^\circ$ is replaced by $\Delta G^\circ-w$. Subtracting Eq.~\eqref{log} for undamaged GaN from its damaged counterpart gives
\begin{equation}
\ln\frac{p'_{\rm eq}}{p_{\rm eq}}+\frac{B(p'_{\rm eq}-p_{\rm eq})}{RT}
=\frac{2w}{RT}.
\end{equation}
For $w=5$ kJ/mol at 1600 K, the required pressure rises from 3109 to 4865 bar. Between these values the undamaged crystal is stable against reaction \eqref{reaction} while the implanted layer is not. The damaged layer is metastable with respect to undamaged GaN at every pressure, and in this range its decomposition products can in turn re-form undamaged GaN; $p'_{\rm eq}$ only marks where its direct decomposition stops being favourable.

Near 1 bar, the boundary lies close to $\Delta G^\circ=0$. With damage the condition becomes $\Delta G^\circ=w$, and expansion about the original limit gives $-\Delta S^\circ\,\delta T\simeq w$, or
\begin{equation}
\delta T\simeq-\frac{w}{\Delta S^\circ}.
\end{equation}
The calculated shift is $-42$ K, from 1109 to 1067 K. If damage recovers during heating, $w$ falls and the boundary moves back. Predicting that path requires recovery kinetics, which are not included here.

\section{What to do about it}

\subsection{Nitrogen overpressure}

To keep bare GaN stable against reaction \eqref{reaction}, the nitrogen pressure must exceed $p_{\rm eq}(T)$ throughout the thermal cycle, not just at the peak. If the anneal starts in 1 bar of nitrogen, the pressure should therefore be raised before the sample reaches the 1 bar limit on heating, and kept above $p_{\rm eq}(T)$ during cooling. A start in vacuum or inert gas does not give this protection: at 1000 K the model already requires 0.045 bar of nitrogen.

The margin follows from integrating \eqref{volume} from $p_{\rm eq}$ to $p$:
\begin{equation}
\Delta G(T,p)=\frac{RT}{2}\left[\ln\frac p{p_{\rm eq}}
+\frac{B(p-p_{\rm eq})}{RT}\right].
\end{equation}
At 1600 K and 10000 bar the bracket is $1.17+1.19=2.36$, so the margin is $13.30\times2.36/2=15.7$ kJ/mol. For $b=25$ cm$^3$/mol this just covers an enthalpy 10 kJ/mol lower than assumed together with 5 kJ/mol of damage. The margin depends on the gas law: $b=30$ cm$^3$/mol gives 18.2 kJ/mol, and lowers the activity found next from 0.31 to 0.26.

Above the boundary, GaN can coexist with Ga at an activity $a_{\rm Ga}<1$ relative to the pure liquid. Adding $RT\ln a_{\rm Ga}$ to the reaction free energy and setting the sum to zero gives
\begin{equation}
a_{\rm Ga}=e^{-\Delta G(T,p)/RT}.
\end{equation}
For the same case $a_{\rm Ga}=0.31$. Liquid Ga is not stable, but some Ga vapour may still leave an open surface. For dilute vapour, its equilibrium pressure is 0.31 times that over liquid Ga at the same temperature and total pressure.

Inert gas cannot replace nitrogen at a bare surface. If the inert species has the same covolume, nitrogen at mole fraction $x$ has
\begin{equation}
\mu_{\rm N_2}=\mu^\circ+RT\ln\frac{xp}{p_0}+bp .
\end{equation}
As $x\to0$ the logarithm tends to $-\infty$, so some decomposition always lowers the free energy in this model. A numerical test confirmed this for inert gas at twice $p_{\rm eq}$. Compression by inert gas does reduce the nitrogen partial pressure required, because $bp$ outweighs the opposing condensed-phase term $2\Delta v\,p$ (the net term is $Bp$), but it does not remove the requirement: at 1600 K and 10000 bar total pressure the model still needs about 940 bar of nitrogen. A flowing inert gas also carries released nitrogen away and prevents equilibrium.

\subsection{A cap}

Consider a tight, rigid cap over an initially empty gap of height $d$. If a GaN thickness $t$ decomposes, it supplies $t/(2v_{\rm GaN})$ moles of N$_2$ per unit area. Replacing solid GaN by liquid Ga changes the gap height to $d-t\Delta v/v_{\rm GaN}$. At equilibrium the gas fills this space:
\begin{equation}
\frac{t}{2v_{\rm GaN}}\left(\frac{RT}{p_{\rm eq}}+b\right)
=d-\frac{t\Delta v}{v_{\rm GaN}} .
\end{equation}
Moving the last term to the left and using $B=b+2\Delta v$ gives
\begin{equation}
t=\frac{2v_{\rm GaN}\,d}{RT/p_{\rm eq}+B}.
\label{loss}
\end{equation}
At 1600 K, $RT/p_{\rm eq}=42.8$ cm$^3$/mol. A 10 nm gap therefore costs $t=28\times10/(42.8+23)=4.3$ nm of GaN. A covolume of 30--33 cm$^3$/mol gives 3.8--3.5 nm instead. Either is a substantial loss for a shallow implant, so the cap should be in close contact with the surface.

The cap must also hold the pressure. With 1 bar outside, the difference at equilibrium is about 3100 bar; for the damaged layer considered above it can approach 4900 bar only if regrowth of undamaged GaN from the released Ga and nitrogen is blocked; with regrowth the equilibrium value remains about 3100 bar. A bonded cap without a gap need not incur the loss \eqref{loss} until it lifts. Whether it lifts depends on adhesion, stiffness and defects, which this free-energy calculation does not supply. External gas pressure reduces the load on a tight cap, and here the gas may be inert because its role is mechanical.

If the cap leaks $J$ moles of N$_2$ per unit area and time while the amount of nitrogen beneath it stays constant, stoichiometry gives a GaN recession rate of $2v_{\rm GaN}J$. The cap is then a kinetic barrier, and the permitted annealing time is set by the loss the device can tolerate. The same criterion applies to a short uncapped anneal outside the boundary, with $J$ set by the surface reaction. Both cases need a measured rate at the intended temperature. The numerical output gives the remaining values for the model.

\section*{Table of computed values}
\begin{verbatim}
N2 level of theory: frozen-core CCSD(T)/cc-pVDZ
N2 bond length: 1.1189 angstrom
N2 harmonic wavenumber: 2338.6 cm^-1
N2 rotational temperature: 2.766 K
N2 vibrational temperature: 3364.8 K
Reference temperature: 1200 K
Model decomposition enthalpy there: 130 kJ/mol
Model GaN molar volume: 14 cm^3/mol
Model liquid Ga molar volume: 13 cm^3/mol
Model N2 covolume b: 25 cm^3/mol
Combined volume B: 23 cm^3/mol
T [K], dG [kJ/mol], ideal p_eq [bar], p_eq [bar]
1000     12.93      0.04456      0.04456
1100      1.10       0.7863       0.7861
1200    -10.66        8.468        8.451
1300    -22.35        62.47        61.66
1400    -33.97        342.8        321.7
1500    -45.55         1486         1193
1600    -57.07         5321         3109
1700    -68.54    1.629e+04         6068
1800    -79.97    4.378e+04         9764
Temperature limit at 1 bar N2: 1109.3 K = 836 deg C
Temperature limit at 100 bar N2: 1327.3 K = 1054 deg C
Temperature limit at 10000 bar N2: 1805.9 K = 1533 deg C
Anneal temperature: 1600 K = 1327 deg C
Anneal dH: 126.89 kJ/mol
Anneal dS: 114.97 J/(mol K)
Anneal half N2 entropy: 122.15 J/(mol K)
Anneal T*dS: 183.95 kJ/mol
Anneal p_eq: 3109 bar = 311 MPa
Anneal boundary slope: 24.79 bar/K
Enthalpy changed by -10 kJ/mol: anneal p_eq 7060 bar, 1 bar limit 1024.7 K
Enthalpy changed by +10 kJ/mol: anneal p_eq 996 bar, 1 bar limit 1194.4 K
Ga activity at anneal T and 10000 bar: 0.307
Stored damage energy: 5 kJ/mol
Damaged GaN anneal p_eq: 4865 bar
Damaged GaN 1 bar limit: 1067.0 K
Damage shift of 1 bar limit: -42.4 K
Estimated shift -w/dS: -42.4 K
Initially empty gap under rigid cap: 10 nm
GaN consumed to fill gap at anneal: 4.26 nm
Cap pressure difference with 1 bar outside: 3108 bar
\end{verbatim}
